# The Onodera–Toyozawa exciton doublet of a p hole in cubic insulators: a program that tests the result

```python
"""Exciton doublet of a p hole and an s electron in a cubic insulator.

Result under test, for the two dipole-active (J=1) excitons:
  E(+/-) = E0 + (D + lam/3)/2 +/- R/2,  R = sqrt(lam^2 - 2 lam D/3 + D^2)
  I(+/-) = (1 +/- (D - lam/3)/R)/2      (shares of the squared dipole)
lam : spin-orbit splitting of the hole (j=1/2 hole costs lam more than j=3/2)
D   : singlet-triplet splitting, on-site exchange 2K plus dipole transfer
E0  : triplet energy without spin-orbit coupling
S   : 4 pi mu^2 / v, mu = singlet transition dipole, v = cell volume
The reference side is a Fock-space p5 s block with computed Coulomb integrals.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---- Coulomb integrals of one s and three p Gaussians on each of two sites
distance = 20.0
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]], unit="Bohr",
            basis={"H": [[0, [0.3, 1.0]], [1, [0.5, 1.0]]]}, verbose=0)
eri_all = mol.intor("int2e")
eri = eri_all[:4, :4, :4, :4]            # order s, px, py, pz
exchange_matrix = eri[1:4, 0, 0, 1:4]
K = exchange_matrix[0, 0]
assert K > 0 and np.allclose(exchange_matrix, K * np.eye(3), atol=1e-10)

# singlet transfer between distant sites has the point-dipole form
d_sp = mol.intor("int1e_r")[2, 0, 3]
mu2 = 2 * d_sp**2
transfer_z = 2 * eri_all[0, 3, 4, 7]
transfer_x = 2 * eri_all[0, 1, 4, 5]
assert np.isclose(transfer_z, -2 * mu2 / distance**3, rtol=1e-6)
assert np.isclose(transfer_x, mu2 / distance**3, rtol=1e-6)

# ---- Fock space of eight spin orbitals (index = 2*orbital + spin)
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(index):
    out = np.eye(1)
    for site in range(8):
        factor = parity if site < index else np.eye(2)
        out = np.kron(out, lower if site == index else factor)
    return out


ann = [annihilator(i) for i in range(8)]
cre = [a.T for a in ann]
filled = np.zeros(256)
filled[0] = 1.0
for i in range(2, 8):
    filled = cre[i] @ filled             # closed p6 shell
basis = np.array([cre[s] @ ann[p] @ filled
                  for s in (0, 1) for p in range(2, 8)]).T
assert np.allclose(basis.T @ basis, np.eye(12))

hop = [[sum(cre[2*p + s] @ ann[2*q + s] for s in (0, 1))
        for q in range(4)] for p in range(4)]
hop_basis = [[hop[p][q] @ basis for q in range(4)] for p in range(4)]
coulomb_basis = np.zeros((256, 12))
for p, q, r, s in itertools.product(range(4), repeat=4):
    if abs(eri[p, q, r, s]) > 1e-12:
        term = hop[p][q] @ hop_basis[r][s]
        if q == r:
            term = term - hop_basis[p][s]
        coulomb_basis += 0.5 * eri[p, q, r, s] * term
coulomb = basis.T @ coulomb_basis
# the p5 s configuration is closed under the Coulomb interaction
assert np.allclose(coulomb_basis, basis @ coulomb, atol=1e-10)
levels = np.linalg.eigvalsh(coulomb)
triplet = levels[0]
assert np.allclose(levels[:9], triplet, atol=1e-9)
assert np.allclose(levels[9:] - triplet, 2 * K, atol=1e-9)
exchange_shape = (coulomb - triplet * np.eye(12)) / (2 * K)

# electron spin-orbit operator (2 lam/3) l.s for lam = 1
orbital_l = np.zeros((3, 3, 3), complex)
for i, j, k in itertools.permutations(range(3)):
    orbital_l[k, i, j] = -1j * np.linalg.det(np.eye(3)[[k, i, j]])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l_dot_s = sum(np.kron(orbital_l[k], pauli[k] / 2) for k in range(3))
assert np.allclose(np.linalg.eigvalsh(l_dot_s), [-1, -1, .5, .5, .5, .5])
so_fock = sum((2 / 3) * l_dot_s[a, b] * (cre[a + 2] @ ann[b + 2])
              for a in range(6) for b in range(6))
spin_orbit = basis.T @ so_fock @ basis

# normalized states reached by light polarized along x, y, z
bright = np.array([basis.T @ hop[0][i] @ filled for i in (1, 2, 3)])
assert np.allclose(bright @ bright.T, 2 * np.eye(3))
bright = bright / np.sqrt(2)


def hamiltonian(lam, onsite, transfer=(0, 0, 0)):
    h = lam * spin_orbit + onsite * exchange_shape
    for shift, state in zip(transfer, bright):
        h = h + shift * np.outer(state, state)
    return h


def bright_lines(lam, onsite, transfer=(0, 0, 0), axis=0):
    """Energies from E0 and dipole shares of the visible lines."""
    energy, vectors = np.linalg.eigh(hamiltonian(lam, onsite, transfer))
    share = abs(bright[axis] @ vectors)**2
    merged = []
    for e, w in zip(energy, share):
        if merged and abs(e - merged[-1][0]) < 1e-8:
            merged[-1][1] += w
        else:
            merged.append([e, w])
    seen = np.array([m for m in merged if m[1] > 1e-7])
    assert len(seen) == 2
    return seen[:, 0], seen[:, 1]


def formula(lam, delta):
    root = np.sqrt(lam**2 - 2 * lam * delta / 3 + delta**2)
    sign = np.array([-1, 1])
    return ((delta + lam / 3) / 2 + sign * root / 2,
            (1 + sign * (delta - lam / 3) / root) / 2)


# ---- all twelve levels, and the doublet over a wide range of parameters
for lam, delta in [(1.0, 0.2), (0.3, 0.7), (0.05, 0.4), (2.0, 0.1)]:
    e, share = formula(lam, delta)
    expected = np.sort([-lam/3]*5 + [2*lam/3] + [e[0]]*3 + [e[1]]*3)
    assert np.allclose(np.linalg.eigvalsh(hamiltonian(lam, delta)), expected,
                       atol=1e-8)
    for axis in range(3):
        e_num, share_num = bright_lines(lam, delta, axis=axis)
        assert np.allclose(e_num, e, atol=1e-8)
        assert np.allclose(share_num, share, atol=1e-7)
    # moments, and recovery of both parameters from the spectrum
    assert np.isclose(share_num.sum(), 1) and np.isclose(
        share_num @ e_num, delta, atol=1e-8)
    gap = e_num[1] - e_num[0]
    lam_back = 3 / np.sqrt(2) * gap * np.sqrt(share_num.prod())
    delta_back = lam_back / 3 - gap * (share_num[0] - share_num[1])
    assert np.allclose([lam_back, delta_back], [lam, delta], atol=1e-6)


def ratio(lam, delta):
    share = bright_lines(lam, delta)[1]
    return share[0] / share[1]


ratio_zero = ratio(1.0, 0.0)
step = 1e-3
slope = (ratio(1.0, step) - ratio(1.0, -step)) / (2 * step)
assert np.isclose(ratio_zero, 2, atol=1e-8)
assert np.isclose(slope, -4, atol=1e-3)      # central-difference error ~ step^2
closest = minimize_scalar(lambda x: np.diff(bright_lines(1.0, x)[0])[0],
                          bounds=(0.05, 1.0), method="bounded",
                          options={"xatol": 1e-7})
assert np.isclose(closest.x, 1 / 3, atol=1e-4)
assert np.isclose(closest.fun, 2 * np.sqrt(2) / 3, atol=1e-8)
assert np.isclose(ratio(1.0, 1 / 3), 1, atol=1e-7)


# ---- dipole lattice sum of an fcc crystal (cube edge 1) by Ewald's method
def dipole_sum(k, eta):
    volume = 0.25
    grid = np.array(list(itertools.product(range(-8, 9), repeat=3)))
    r = grid[(grid.sum(1) % 2 == 0) & (abs(grid).sum(1) > 0)] / 2
    same = (grid % 2 == grid[:, :1] % 2).all(1)
    q = 2 * np.pi * grid[same] + k
    q2 = (q**2).sum(1)
    out = 4*np.pi/volume * np.einsum("n,ni,nj->ij",
                                     np.exp(-q2/(4*eta**2))/q2, q, q)
    out -= 4 * eta**3 / (3 * np.sqrt(np.pi)) * np.eye(3)
    d = np.sqrt((r**2).sum(1))
    g = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * d)**2)
    b = erfc(eta * d) / d**3 + g / d**2
    c = 3 * erfc(eta * d) / d**5 + 3 * g / d**4 + 2 * eta**2 * g / d**2
    phase = np.cos(r @ k)
    out += np.eye(3) * (phase @ b) - np.einsum("n,ni,nj->ij", phase*c, r, r)
    return out * volume


finite_k = np.array([0.7, 0.4, 1.1])
assert np.allclose(dipole_sum(finite_k, 2.0), dipole_sum(finite_k, 3.0),
                   atol=1e-8)
lattice = dipole_sum(np.array([0, 0, 1e-3]), 2.5)
assert np.allclose(lattice, 4*np.pi*np.diag([-1/3, -1/3, 2/3]), atol=1e-5)

# ---- worked example, energies in eV
E0, lam0, onsite0, S0 = 7.0, 1.0, 0.4, 0.6
transfer0 = S0 * np.diag(lattice) / (4 * np.pi)
delta_t = onsite0 + transfer0[0]
delta_l = onsite0 + transfer0[2]
e_t, i_t = bright_lines(lam0, onsite0, transfer0, axis=0)
e_l, i_l = bright_lines(lam0, onsite0, transfer0, axis=2)
for e, w, delta in [(e_t, i_t, delta_t), (e_l, i_l, delta_l)]:
    assert np.allclose(e, formula(lam0, delta)[0], atol=1e-7)
    assert np.allclose(w, formula(lam0, delta)[1], atol=1e-6)


def dielectric(w):
    return 1 + S0 * np.sum(i_t / (e_t - w))


zeros = [brentq(dielectric, e_t[0] + 1e-7, e_t[1] - 1e-7),
         brentq(dielectric, e_t[1] + 1e-7, e_t[1] + 5)]
assert np.allclose(zeros, e_l, atol=1e-5)    # lattice sum taken at finite k

print(f"Gaussian model: K = {K:.6f} hartree")
print(f"Gaussian model: singlet-triplet gap = {levels[9]-triplet:.6f} hartree")
print(f"Gaussian model: mu^2 = {mu2:.5f} atomic units")
print(f"Transfer at {distance:.0f} bohr, dipoles along axis ="
      f" {transfer_z:.4e} hartree")
print(f"Transfer at {distance:.0f} bohr, dipoles across axis ="
      f" {transfer_x:.4e} hartree")
print(f"fcc dipole sum times v, transverse = {lattice[0,0]:.5f} (no unit)")
print(f"fcc dipole sum times v, longitudinal = {lattice[2,2]:.5f} (no unit)")
print(f"Ratio lower/upper at zero exchange = {ratio_zero:.5f}")
print(f"Slope of ratio against D/lam at zero = {slope:.4f}")
print(f"Least splitting / lam = {closest.fun:.5f} at D/lam = {closest.x:.4f}")
print(f"Example input: E0 = {E0:.1f} eV, lam = {lam0:.1f} eV")
print(f"Example input: 2K = {onsite0:.1f} eV, S = {S0:.1f} eV")
print(f"Transverse D = {delta_t:.4f} eV, longitudinal D = {delta_l:.4f} eV")
print(f"Dark J=2 level = {E0-lam0/3:.4f} eV, J=0 level = {E0+2*lam0/3:.4f} eV")
for name, e, w in [("lower", e_t[0], i_t[0]), ("upper", e_t[1], i_t[1])]:
    print(f"Transverse {name}: E = {E0+e:.4f} eV"
          f" = {(E0+e)/HARTREE_EV:.5f} hartree, share = {w:.4f}")
print(f"Transverse splitting R = {e_t[1]-e_t[0]:.4f} eV")
print(f"Squared-dipole ratio lower/upper = {i_t[0]/i_t[1]:.4f}")
f_ratio = (E0 + e_t[0]) * i_t[0] / ((E0 + e_t[1]) * i_t[1])
print(f"Oscillator-strength ratio lower/upper = {f_ratio:.4f}")
print(f"First-order estimate of dipole ratio = {2-4*delta_t/lam0:.4f}")
print(f"Mean bright energy = {E0 + i_t @ e_t:.4f} eV")
print(f"Longitudinal energies = {E0+e_l[0]:.4f} and {E0+e_l[1]:.4f} eV")
print(f"Zeros of dielectric function = {E0+zeros[0]:.4f}"
      f" and {E0+zeros[1]:.4f} eV")
print("Scan at the same transverse D (lam, E-, E+ in eV; shares; ratio):")
previous = np.inf
for lam in (2.0, 1.0, 0.8, 0.6, 0.4, 0.2, 0.1):
    e, w = bright_lines(lam, onsite0, transfer0)
    assert w[0] / w[1] < previous            # weaker spin-orbit, lower ratio
    previous = w[0] / w[1]
    print(f"  lam {lam:.1f}: {E0+e[0]:.4f} {E0+e[1]:.4f};"
          f" {w[0]:.4f} {w[1]:.4f}; {previous:.4f}")

# formal test of the formula at D < 0, not a physical case: S exceeds 6K,
# where the point-dipole form fails and the exact transverse D stays positive
S_strong = 1.5
strong = S_strong * np.diag(lattice) / (4 * np.pi)
delta_neg = onsite0 + strong[0]
e_n, i_n = bright_lines(lam0, onsite0, strong)
assert delta_neg < 0 and i_n[0] / i_n[1] > 2
assert np.allclose(i_n, formula(lam0, delta_neg)[1], atol=1e-6)
print(f"Unphysical point-dipole case, S = {S_strong:.1f} eV: D = {delta_neg:.4f} eV")
print(f"Unphysical case: E- = {E0+e_n[0]:.4f} eV, E+ = {E0+e_n[1]:.4f} eV")
print(f"Unphysical case: dipole ratio lower/upper = {i_n[0]/i_n[1]:.4f}")
print("all tests passed")
```

Printed output:

```
Gaussian model: K = 0.134959 hartree
Gaussian model: singlet-triplet gap = 0.269917 hartree
Gaussian model: mu^2 = 1.41833 atomic units
Transfer at 20 bohr, dipoles along axis = -3.5458e-04 hartree
Transfer at 20 bohr, dipoles across axis = 1.7729e-04 hartree
fcc dipole sum times v, transverse = -4.18879 (no unit)
fcc dipole sum times v, longitudinal = 8.37758 (no unit)
Ratio lower/upper at zero exchange = 2.00000
Slope of ratio against D/lam at zero = -4.0000
Least splitting / lam = 0.94281 at D/lam = 0.3333
Example input: E0 = 7.0 eV, lam = 1.0 eV
Example input: 2K = 0.4 eV, S = 0.6 eV
Transverse D = 0.2000 eV, longitudinal D = 0.8000 eV
Dark J=2 level = 6.6667 eV, J=0 level = 7.6667 eV
Transverse lower: E = 6.7906 eV = 0.24955 hartree, share = 0.5700
Transverse upper: E = 7.7428 eV = 0.28454 hartree, share = 0.4300
Transverse splitting R = 0.9522 eV
Squared-dipole ratio lower/upper = 1.3257
Oscillator-strength ratio lower/upper = 1.1626
First-order estimate of dipole ratio = 1.2000
Mean bright energy = 7.2000 eV
Longitudinal energies = 7.0407 and 8.0927 eV
Zeros of dielectric function = 7.0407 and 8.0927 eV
Scan at the same transverse D (lam, E-, E+ in eV; shares; ratio):
  lam 2.0: 6.4621 8.4046; 0.6201 0.3799; 1.6324
  lam 1.0: 6.7906 7.7428; 0.5700 0.4300; 1.3257
  lam 0.8: 6.8547 7.6119; 0.5440 0.4560; 1.1931
  lam 0.6: 6.9172 7.4828; 0.5000 0.5000; 1.0000
  lam 0.4: 6.9752 7.3582; 0.4130 0.5870; 0.7035
  lam 0.2: 7.0179 7.2488; 0.2113 0.7887; 0.2679
  lam 0.1: 7.0209 7.2124; 0.0648 0.9352; 0.0693
Unphysical point-dipole case, S = 1.5 eV: D = -0.1000 eV
Unphysical case: E- = 6.5979 eV, E+ = 7.6355 eV
Unphysical case: dipole ratio lower/upper = 2.4342
all tests passed
```
